# Bosanquet interpolation for precursor diffusion in a pore, from momentum losses: verification in Python

```python
"""
Result under test: Bosanquet interpolation for a trace precursor in a long pore,
    1/D = 1/D_m + 1/D_K,   D_m = kT/(m nu_g),   D_K = kT/(m nu_w) = v d/3.
m: precursor mass, v: its mean thermal speed, d: pore diameter,
nu_g, nu_w: momentum-loss rates to carrier molecules and to diffuse walls,
beta = D_K/D_m = nu_g/nu_w.
The formula is compared with an exact kinetic solution for collisions that reset
the velocity, and with particle simulations using real hard-sphere collisions.
Reduced units in the kinetic part: d = 1 and kT/m = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * (b - a) * x + 0.5 * (b + a), 0.5 * (b - a) * w


# ---------------- inputs of the example (rough typical values) ----------------
temperature = 450.0                      # K
pressure_torr = 5.0                      # Torr
pore_d = 20e-6                           # m
pore_length = 1e-3                       # m
diam_A, diam_B = 0.59e-9, 0.37e-9        # m, hard-sphere diameters
molar_A = 26.982 + 3 * (12.011 + 3 * 1.008)   # g/mol, Al(CH3)3
molar_B = 2 * 14.007                          # g/mol, N2
fraction = 0.05                          # precursor mole fraction
accommodation = 0.9                      # diffuse share of wall reflections
sticking = 1e-3                          # reaction probability on a bare wall

kT = const.k * temperature
torr = const.torr
m_A = molar_A * 1e-3 / const.N_A
m_B = molar_B * 1e-3 / const.N_A
mu = m_A * m_B / (m_A + m_B)
contact = 0.5 * (diam_A + diam_B)
cross_section = np.pi * contact**2
v_A = np.sqrt(8 * kT / (np.pi * m_A))
v_B = np.sqrt(8 * kT / (np.pi * m_B))
g_mean = np.sqrt(8 * kT / (np.pi * mu))


def molecular_D(p_torr):
    density = p_torr * torr / kT
    return 3 / (8 * density * contact**2) * np.sqrt(kT / (2 * np.pi * mu))


def bosanquet(D_mol, D_knu):
    return 1 / (1 / D_mol + 1 / D_knu)


n_gas = pressure_torr * torr / kT
D_m = molecular_D(pressure_torr)
D_K = v_A * pore_d / 3
D_B = bosanquet(D_m, D_K)
nu_g = 4 / 3 * mu / m_A * n_gas * cross_section * g_mean
nu_w = 3 * np.pi * v_A / (8 * pore_d)
beta = D_K / D_m

# ---- gas drag from its definition: scattering integral and drifting Maxwellian
b, wb = gauss(0, 1, 60)
deflection = np.pi - 2 * np.arcsin(b)
Q_numeric = contact**2 * np.sum(wb * 2 * np.pi * b * (1 - np.cos(deflection)))
assert abs(Q_numeric / cross_section - 1) < 1e-10
g, wg = gauss(0, 11, 120)
c, wc = gauss(-1, 1, 30)
drift = 0.01
G, C = np.meshgrid(g, c, indexing="ij")
shifted = np.exp(-(G**2 - 2 * G * drift * C + drift**2) / 2) / (2 * np.pi)**1.5
drag = np.einsum("i,j,ij->", wg, wc, 2 * np.pi * G**4 * C * shifted) / drift
nu_g_numeric = mu / m_A * n_gas * Q_numeric * drag * np.sqrt(kT / mu)
assert abs(nu_g_numeric / nu_g - 1) < 1e-4          # error of order drift**2
assert abs(kT / (m_A * nu_g_numeric) / D_m - 1) < 1e-4

# ---- free-flight wall limit from disc geometry and Maxwellian speeds
r, wr = gauss(0, 0.5, 200)
phi, wphi = gauss(0, np.pi, 200)
R, P = np.meshgrid(r, phi, indexing="ij")
half_chord = np.sqrt(0.25 - (R * np.sin(P))**2)
back = half_chord + R * np.cos(P)
disc_weight = np.outer(wr * r * 8, wphi / np.pi)
mean_back = np.sum(disc_weight * back)
inverse_speed = quad(lambda v: np.exp(-v * v / 2), 0, np.inf)[0]
D_K_numeric = mean_back * inverse_speed * pore_d * np.sqrt(kT / m_A)
assert abs(D_K_numeric / D_K - 1) < 1e-4
assert abs(kT / (m_A * nu_w) / D_K_numeric - 1) < 1e-4
naive_ratio = kT / (m_A * v_A / pore_d) / D_K_numeric
assert abs(naive_ratio - 3 * np.pi / 8) < 1e-3

# ---- partly specular wall: sum over the earlier chords of the same flight
chords = sum((1 - accommodation)**k for k in range(1, 60))
specular_numeric = np.sum(disc_weight * (back + chords * 2 * half_chord)) / mean_back
specular_factor = (2 - accommodation) / accommodation
assert abs(specular_numeric / specular_factor - 1) < 1e-4

# ---- exact kinetic solution for velocity-resetting collisions
y, wy = gauss(0, 1, 300)
v_perp = 9 * y**3
w_speed = 27 * y**2 * wy * v_perp * np.exp(-v_perp**2 / 2)
a, wa = gauss(0, np.pi / 2, 200)
w_back = 4 / np.pi * np.cos(a)**2 * wa
age = np.sin(a)[None, :] / v_perp[:, None]          # time since last wall contact
w_age = w_speed[:, None] * w_back[None, :]
tau = np.sum(w_age * age)
v_reduced = np.sqrt(8 / np.pi)
assert abs(tau / (8 / (3 * np.pi * v_reduced)) - 1) < 1e-7
assert abs(tau / (mean_back * inverse_speed) - 1) < 1e-4


def kinetic_over_knudsen(ratio):
    return np.sum(w_age * -np.expm1(-ratio / tau * age)) / ratio


def kinetic_over_bosanquet(ratio):
    return kinetic_over_knudsen(ratio) * (1 + ratio)


def wall_coefficient(ratio):
    total_rate = 1 / (tau * kinetic_over_knudsen(ratio))
    return (total_rate - ratio / tau) / v_reduced


assert abs(kinetic_over_knudsen(1e-5) - 1) < 1e-3
assert abs(1000 * kinetic_over_knudsen(1000) - 1) < 2e-3
for ratio in (0.2, 1.0, 5.0):                      # exponential ages: exact addition
    value = quad(lambda t: -np.exp(-t) * np.expm1(-ratio * t) / ratio, 0, np.inf)[0]
    assert abs(value - 1 / (1 + ratio)) < 1e-8
first_loss = [(1 - kinetic_over_knudsen(q)) / q for q in (1e-4, 1e-3)]
log_slope = (first_loss[0] - first_loss[1]) / np.log(10)
assert abs(log_slope - 9 * np.pi / 64) < 0.01
continuum_slope = 200 * (1 - 200 * kinetic_over_knudsen(200))
assert abs(continuum_slope - 8 / (3 * np.pi)) < 2e-3
assert abs(wall_coefficient(1e-5) - 3 * np.pi / 8) < 2e-3
assert abs(wall_coefficient(200) - 1) < 0.01
scan = np.logspace(-3, 3, 121)
deviation = np.array([kinetic_over_bosanquet(q) - 1 for q in scan])
assert deviation.min() < 0 < deviation.max()
assert np.max(np.abs(deviation)) < 0.10


# ---- particle simulation: diffusion coefficient from mean square displacement
def isotropic(count):
    u = rng.standard_normal((3, count))
    return u / np.sqrt(np.sum(u * u, axis=0))


bath_sigma = np.sqrt(m_A / m_B)
bath_mean = bath_sigma * np.sqrt(8 / np.pi)
share_A, share_B = m_A / (m_A + m_B), m_B / (m_A + m_B)


def sphere_collision(vel):
    speed = np.sqrt(np.sum(vel * vel, axis=0))
    count = speed.size
    plain = rng.random(count) * (speed + bath_mean) < speed
    w = bath_sigma * np.sqrt(2 * rng.standard_gamma(np.where(plain, 1.5, 2.0)))
    partner = w * isotropic(count)
    rel = np.sqrt(np.sum((vel - partner)**2, axis=0))
    real = rng.random(count) * (speed + w) < rel
    after = share_A * vel + share_B * partner + share_B * rel * isotropic(count)
    return np.where(real, after, vel)


def advance(pos, vel, duration, radius, rate, spheres):
    left = np.full(pos.shape[1], duration)
    live = np.arange(pos.shape[1])
    while live.size:
        p, u, remain = pos[:, live], vel[:, live], left[live]
        frequency = rate
        if spheres:
            frequency = rate * (np.sqrt(np.sum(u * u, axis=0)) + bath_mean)
        t_gas = rng.standard_exponential(live.size) / frequency
        u2 = u[0]**2 + u[1]**2
        pu = p[0] * u[0] + p[1] * u[1]
        if np.isinf(radius):
            t_wall = np.full(live.size, np.inf)
        else:
            root = pu**2 + u2 * (radius**2 - p[0]**2 - p[1]**2)
            t_wall = np.maximum((-pu + np.sqrt(np.maximum(root, 0))) / u2, 0)
        step = np.minimum(np.minimum(t_gas, t_wall), remain)
        p = p + u * step
        hit_wall = np.flatnonzero((t_wall <= t_gas) & (t_wall < remain))
        hit_gas = np.flatnonzero((t_gas < t_wall) & (t_gas < remain))
        if hit_wall.size:
            k = hit_wall.size
            q = p[:2, hit_wall]
            normal = q / np.sqrt(np.sum(q * q, axis=0))
            p[:2, hit_wall] = normal * radius * (1 - 1e-12)
            inward = np.sqrt(2 * rng.standard_exponential(k))
            along = rng.standard_normal(k)
            u[0, hit_wall] = -normal[0] * inward - normal[1] * along
            u[1, hit_wall] = -normal[1] * inward + normal[0] * along
            u[2, hit_wall] = rng.standard_normal(k)
        if hit_gas.size:
            if spheres:
                u[:, hit_gas] = sphere_collision(u[:, hit_gas])
            else:
                u[:, hit_gas] = rng.standard_normal((3, hit_gas.size))
        pos[:, live], vel[:, live] = p, u
        left[live] = remain - step
        live = live[left[live] > 0]


def simulated_D(count, radius, rate, spheres, memory):
    pos = np.zeros((3, count))
    if np.isfinite(radius):
        pos[0] = radius * np.sqrt(rng.random(count))
    vel = rng.standard_normal((3, count))
    advance(pos, vel, 8 * memory, radius, rate, spheres)
    early = pos[2]**2
    advance(pos, vel, 32 * memory, radius, rate, spheres)
    sample = (pos[2]**2 - early) / (64 * memory)
    return sample.mean(), sample.std() / np.sqrt(count)


nu_reduced = beta / tau
path_rate = n_gas * cross_section * pore_d
D_reset, err_reset = simulated_D(80000, 0.5, nu_reduced, False, tau)
D_bulk, err_bulk = simulated_D(40000, np.inf, path_rate, True, 1 / nu_reduced)
D_pore, err_pore = simulated_D(40000, 0.5, path_rate, True, tau)
bos_reduced = tau / (1 + beta)
reset_ratio = D_reset / (tau * kinetic_over_knudsen(beta))
bulk_ratio = D_bulk * nu_reduced
pore_ratio = D_pore / bos_reduced
# tolerances: sampling noise near one percent; the last two also carry model error
assert abs(reset_ratio - 1) < 0.03
assert abs(bulk_ratio - 1) < 0.05
assert abs(pore_ratio - 1) < 0.10


# ---- finite precursor fraction: coupled momentum balances of both gases
D_KB = v_B * pore_d / 3


def coupled_flux(x, gradient_A, gradient_B):
    matrix = np.array([[1 / D_K + (1 - x) / D_m, -x / D_m],
                       [-(1 - x) / D_m, 1 / D_KB + x / D_m]])
    return np.linalg.solve(matrix, [gradient_A, gradient_B])


assert abs(coupled_flux(1e-8, 1, -1)[0] / D_B - 1) < 1e-6
flux_equal = coupled_flux(fraction, 1, -1)
assert abs(-flux_equal[1] / flux_equal[0] - np.sqrt(m_A / m_B)) < 1e-9
flux_fixed = coupled_flux(fraction, 1, 0)
viscosity = 5 / 16 * np.sqrt(np.pi * m_B * kT) / (np.pi * diam_B**2)
poiseuille = pore_d**2 * fraction * pressure_torr * torr / (32 * viscosity * D_B)
end_share = 4 * D_B / (v_A * pore_length)
D_specular = bosanquet(D_m, D_K * specular_factor)
decay_length = np.sqrt(D_B * pore_d / (sticking * v_A))

# ------------------------------- printed results -------------------------------
cm2 = 1e4
print(f"temperature {temperature:.0f} K, pressure {pressure_torr:.1f} Torr")
print(f"pore diameter {pore_d*1e6:.0f} um, length {pore_length*1e3:.1f} mm")
print(f"molar masses: precursor {molar_A:.2f}, carrier {molar_B:.2f} g/mol")
print(f"sphere diameters {diam_A*1e9:.2f}, {diam_B*1e9:.2f} nm; contact {contact*1e9:.2f} nm")
print(f"reduced molar mass {mu*const.N_A*1e3:.2f} g/mol")
print(f"gas density {n_gas*1e-6:.3e} cm^-3")
print(f"collision cross-section {cross_section*1e18:.4f} nm^2")
print(f"mean precursor speed {v_A:.1f} m/s, mean relative speed {g_mean:.1f} m/s")
print(f"momentum-loss rate to gas {nu_g:.3e} s^-1")
print(f"momentum-loss rate to wall {nu_w:.3e} s^-1")
print(f"D_m {D_m*cm2:.2f} cm^2/s, D_K {D_K*cm2:.2f} cm^2/s")
print(f"Bosanquet D {D_B*cm2:.2f} cm^2/s = {D_B:.3e} m^2/s")
print(f"beta = D_K/D_m {beta:.3f}")
print(f"diffusion time L^2/(2D) {pore_length**2/(2*D_B)*1e3:.3f} ms")
print(f"drifting-Maxwellian D_K / correct D_K {naive_ratio:.4f}")
print("sweep: P (Torr), D_m, Bosanquet D (cm^2/s), kinetic/Bosanquet, effective nu_w d/v (both for reset collisions)")
for p in (0.05, 0.5, 5.0, 50.0, 500.0):
    Dp = molecular_D(p)
    q = D_K / Dp
    print(f"  {p:7.2f} {Dp*cm2:10.3f} {bosanquet(Dp, D_K)*cm2:8.3f}"
          f" {kinetic_over_bosanquet(q):8.4f} {wall_coefficient(q):8.4f}")
low, high = deviation.argmin(), deviation.argmax()
print(f"largest shortfall of kinetic D {100*deviation[low]:.2f} % at scan point beta {scan[low]:.2f}")
print(f"largest excess of kinetic D {100*deviation[high]:.2f} % at scan point beta {scan[high]:.2f}")
print(f"logarithmic coefficient near Knudsen limit {log_slope:.4f} (9 pi/64 = {9*np.pi/64:.4f})")
print(f"first wall correction near continuum {continuum_slope:.4f} (8/(3 pi) = {8/(3*np.pi):.4f})")
print(f"simulation, reset collisions / kinetic D {reset_ratio:.3f} +- {err_reset/D_reset:.3f}")
print(f"simulation, hard spheres in bulk / D_m {bulk_ratio:.3f} +- {err_bulk*nu_reduced:.3f}")
print(f"simulation, hard spheres in pore / Bosanquet {pore_ratio:.3f} +- {err_pore/bos_reduced:.3f}")
print(f"neglected effects; precursor fraction {fraction:.2f}")
print(f"  flux change, equal total pressure {100*(flux_equal[0]/D_B-1):.2f} %")
print(f"  flux change, uniform carrier density {100*(flux_fixed[0]/D_B-1):.2f} %")
print(f"  carrier viscosity, hard spheres {viscosity*1e6:.1f} uPa s")
print(f"  continuum no-slip Poiseuille flux if precursor pressure is unbalanced {100*poiseuille:.2f} %")
print(f"  pore-end resistance (molecular passage only, without carrier gas outside) / pore resistance {100*end_share:.2f} %")
print(f"  D change estimated with gas-free specular factor (too high) at diffuse share {accommodation:.1f}: {100*(D_specular/D_B-1):.2f} %")
print(f"  decay length at sticking {sticking:.0e}: {decay_length*1e6:.0f} um")
print("verified")
```

Running it gives:

```
temperature 450 K, pressure 5.0 Torr
pore diameter 20 um, length 1.0 mm
molar masses: precursor 72.09, carrier 28.01 g/mol
sphere diameters 0.59, 0.37 nm; contact 0.48 nm
reduced molar mass 20.17 g/mol
gas density 1.073e+17 cm^-3
collision cross-section 0.7238 nm^2
mean precursor speed 363.6 m/s, mean relative speed 687.2 m/s
momentum-loss rate to gas 1.992e+07 s^-1
momentum-loss rate to wall 2.141e+07 s^-1
D_m 26.06 cm^2/s, D_K 24.24 cm^2/s
Bosanquet D 12.56 cm^2/s = 1.256e-03 m^2/s
beta = D_K/D_m 0.930
diffusion time L^2/(2D) 0.398 ms
drifting-Maxwellian D_K / correct D_K 1.1781
sweep: P (Torr), D_m, Bosanquet D (cm^2/s), kinetic/Bosanquet, effective nu_w d/v (both for reset collisions)
     0.05   2606.202   24.013   0.9866   1.1943
     0.50    260.620   22.175   0.9486   1.2478
     5.00     26.062   12.558   0.9501   1.2976
    50.00      2.606    2.353   1.0075   1.0878
   500.00      0.261    0.258   1.0015   1.0091
largest shortfall of kinetic D -6.83 % at scan point beta 0.32
largest excess of kinetic D 0.75 % at scan point beta 8.91
logarithmic coefficient near Knudsen limit 0.4417 (9 pi/64 = 0.4418)
first wall correction near continuum 0.8488 (8/(3 pi) = 0.8488)
simulation, reset collisions / kinetic D 0.989 +- 0.006
simulation, hard spheres in bulk / D_m 0.998 +- 0.008
simulation, hard spheres in pore / Bosanquet 0.974 +- 0.008
neglected effects; precursor fraction 0.05
  flux change, equal total pressure -1.43 %
  flux change, uniform carrier density 5.92 %
  carrier viscosity, hard spheres 21.9 uPa s
  continuum no-slip Poiseuille flux if precursor pressure is unbalanced 1.52 %
  pore-end resistance (molecular passage only, without carrier gas outside) / pore resistance 1.38 %
  D change estimated with gas-free specular factor (too high) at diffuse share 0.9: 10.40 %
  decay length at sticking 1e-03: 263 um
verified
```
